# Orbital Size, Hopping and Onsite Repulsion in Deep Moire Wells: a program that tests the result

```python
"""
Result under test: deep wells of the triangular moire potential
    V(r) = -2 V0 sum_j cos(G_j.r),  |G_j| = 4 pi/(sqrt(3) a),  G_j at 120 degrees.
With lam = a sqrt(m V0)/hbar >> 1:
    orbital size      ell = a/sqrt(4 pi lam)            (grows as a^(1/2))
    level spacing     hbar omega = 4 pi V0/lam          (falls as 1/a)
    bare repulsion    U = sqrt(pi/2) e^2/(4 pi eps0 eps ell)   (falls as a^(-1/2))
    hopping           t = C V0 lam^(-1/2) exp(-8 lam/pi),
                      C = 32 sqrt(pi/(6 sin(pi nu))),  nu(nu+1) = 2/3
Symbols: a moire period, m band mass, V0 potential amplitude, eps permittivity.
Tests use a = V0 = m = 1, hbar = 1/lam unless a unit is named.
"""
from functools import lru_cache
import numpy as np
import sympy as sp
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh
from scipy.special import itj0y0

pi = np.pi
G_SQUARED = 16 * pi**2 / 3
NU = (-1 + np.sqrt(1 + 8 / 3)) / 2
C_HOP = 32 * np.sqrt(pi / (6 * np.sin(pi * NU)))


def hopping_formula(lam):
    return C_HOP / np.sqrt(lam) * np.exp(-8 * lam / pi)


def hopping_gaussian(lam):
    return (2 * pi**2 - 8 * np.exp(-pi / (3 * lam))) * np.exp(-pi * lam)


# ---------- plane-wave solution of the full periodic problem ----------
@lru_cache(maxsize=None)
def plane_wave_basis(nmax, phase):
    n = np.arange(-nmax, nmax + 1)
    n1, n2 = [g.ravel() for g in np.meshgrid(n, n, indexing="ij")]
    d1 = n1[:, None] - n1[None, :]
    d2 = n2[:, None] - n2[None, :]
    up = np.zeros(d1.shape)
    for s1, s2 in ((1, 0), (0, 1), (-1, -1)):
        up += (d1 == s1) & (d2 == s2)
    if phase == 0.0:
        return n1, n2, -(up + up.T)
    return n1, n2, -(up * np.exp(1j * phase) + up.T * np.exp(-1j * phase))


def bloch(lam, k1, k2, phase=0.0, nmax=12, count=1):
    n1, n2, potential = plane_wave_basis(nmax, phase)
    p1, p2 = n1 + k1, n2 + k2
    kinetic = G_SQUARED * (p1**2 + p2**2 - p1 * p2) / (2 * lam**2)
    return eigh(potential + np.diag(kinetic), subset_by_index=[0, count - 1])


MESH = 6


def band_mesh(lam, phase=0.0, nmax=8):
    """Two lowest bands, hoppings to first and second neighbours, vectors."""
    ks = np.arange(-MESH // 2, MESH // 2)
    energy = np.zeros((MESH, MESH, 2))
    vectors = {}
    for i, a1 in enumerate(ks):
        for j, a2 in enumerate(ks):
            e, v = bloch(lam, a1 / MESH, a2 / MESH, phase, nmax, 2)
            energy[i, j] = e
            vectors[(a1, a2)] = v[:, 0]
    k1, k2 = np.meshgrid(ks / MESH, ks / MESH, indexing="ij")
    t1 = -np.mean(energy[:, :, 0] * np.cos(2 * pi * k1))
    t2 = -np.mean(energy[:, :, 0] * np.cos(2 * pi * (k1 + k2)))
    return energy, t1, t2, vectors


def wannier_size_and_repulsion(vectors, nmax=8):
    """sqrt(<r^2>) in a, and U in e^2/(4 pi eps0 eps a), of the Wannier orbital."""
    n1, n2, _ = plane_wave_basis(nmax, 0.0)
    points = 216
    amplitude = np.zeros((points, points))
    for (a1, a2), vec in vectors.items():
        vec = vec * np.sign(vec.sum())
        amplitude[(a1 + MESH * n1) % points, (a2 + MESH * n2) % points] = vec
    density = np.abs(np.fft.ifft2(amplitude))**2
    density /= density.sum()
    f = np.fft.fftfreq(points) * MESH
    f1, f2 = np.meshgrid(f, f, indexing="ij")
    size = np.sqrt(np.sum(density * (f1**2 + f2**2 + f1 * f2)))
    q = np.fft.fftfreq(points) * points / MESH
    q1, q2 = np.meshgrid(q, q, indexing="ij")
    qabs = np.sqrt(G_SQUARED * (q1**2 + q2**2 - q1 * q2))
    cut = MESH / 2           # Coulomb law cut off before periodic images matter
    qsafe = np.where(qabs > 0, qabs, 1.0)
    kernel = 2 * pi * itj0y0(qsafe * cut)[0] / qsafe
    kernel[0, 0] = 2 * pi * cut
    area = MESH**2 * np.sqrt(3) / 2
    repulsion = np.sum(kernel * np.abs(np.fft.fft2(density))**2) / area
    return size, repulsion


# ---------- test: expansion of the potential, saddle and maximum ----------
xs, ys, rs, th = sp.symbols("x y r theta", real=True)
g = 4 * sp.pi / sp.sqrt(3)
directions = [sp.pi / 2, sp.pi / 2 + 2 * sp.pi / 3, sp.pi / 2 - 2 * sp.pi / 3]
V_sym = -2 * sum(sp.cos(g * (sp.cos(b) * xs + sp.sin(b) * ys)) for b in directions)
V_polar = V_sym.subs({xs: rs * sp.cos(th), ys: rs * sp.sin(th)})
for angle in (0.0, 0.4, 1.1):
    c2 = float(sp.diff(V_polar, rs, 2).subs({rs: 0, th: angle})) / 2
    c4 = float(sp.diff(V_polar, rs, 4).subs({rs: 0, th: angle})) / 24
    assert abs(c2 / (8 * pi**2) - 1) < 1e-10
    assert abs(c4 / (-8 * pi**4 / 3) - 1) < 1e-10
V = sp.lambdify((xs, ys), V_sym, "numpy")
saddle_height = V(0.5, 0.0) - V(0.0, 0.0)
max_height = V(0.5, 0.5 / np.sqrt(3)) - V(0.0, 0.0)
assert abs(saddle_height - 8) < 1e-10 and abs(max_height - 9) < 1e-10
grid = np.linspace(0, 1, 101)
f1, f2 = np.meshgrid(grid, grid)
cell_values = V(f1 + f2 / 2, f2 * np.sqrt(3) / 2)
assert cell_values.min() > -6 - 1e-9 and cell_values.max() < 3 + 1e-9

# ---------- test: tunnelling action, straight path against bent paths ----------
xpath = np.linspace(0, 1, 4001)


def path_action(bend):
    y = bend * np.sin(pi * xpath)
    slope = bend * pi * np.cos(pi * xpath)
    f = np.sqrt(2 * np.maximum(V(xpath, y) + 6, 0)) * np.sqrt(1 + slope**2)
    return np.sum((f[1:] + f[:-1]) / 2) * (xpath[1] - xpath[0])


action = path_action(0.0)
assert abs(action - 8 / pi) < 1e-5
assert all(path_action(b) > action for b in (-0.2, -0.05, 0.05, 0.1, 0.2, 0.3))

# ---------- test: hopping constant from the eikonal and transport equations ----------
V_x = sp.lambdify(xs, sp.diff(V_sym, xs).subs(ys, 0), "numpy")
V_yy = sp.lambdify(xs, sp.diff(V_sym, ys, 2).subs(ys, 0), "numpy")


def tail_equations(x, state):
    q, _ = state
    p = np.sqrt(2 * (V(x, 0.0) + 6))
    return [(V_yy(x) - q**2) / p, (2 * 4 * pi - V_x(x) / p - q) / (2 * p)]


tail = solve_ivp(tail_equations, (1e-3, 0.5), [4 * pi, 0.0], rtol=1e-9, atol=1e-10)
q_mid, log_amp = tail.y[:, -1]
p_mid = np.sqrt(2 * saddle_height)
C_numeric = 4 * p_mid * np.exp(2 * log_amp) * np.sqrt(pi / q_mid)
assert tail.success and abs(C_numeric / C_HOP - 1) < 1e-4

# ---------- test: hopping formula against true band widths ----------
lams = np.array([4.0, 5.0, 6.5, 8.0])
ratios = []
for lam in lams:
    e_gamma = bloch(lam, 0, 0)[0][0]
    e_corner = bloch(lam, 2 / 3, 1 / 3)[0][0]
    ratios.append((e_corner - e_gamma) / 9 / hopping_formula(lam))
limit_ratio = np.polyfit(1 / lams, ratios, 3)[-1]
assert abs(limit_ratio - 1) < 0.01      # remainder of the series in 1/lam

# ---------- test: level and its quartic shift ----------
shift = {s: s**2 * (bloch(s, 0, 0)[0][0] + 6 - 4 * pi / s) for s in (10.0, 20.0)}
shift_limit = 2 * shift[20.0] - shift[10.0]
assert abs(shift_limit / (-pi**2 / 3) - 1) < 0.02

# ---------- test: orbital size and repulsion from true Wannier orbitals ----------
size_ratio, rep_ratio = {}, {}
for lam in (6.0, 12.0):
    size, rep = wannier_size_and_repulsion(band_mesh(lam)[3])
    size_ratio[lam] = size * np.sqrt(4 * pi * lam)
    rep_ratio[lam] = rep / (pi * np.sqrt(2 * lam))
size_limit = 2 * size_ratio[12.0] - size_ratio[6.0]
rep_limit = 2 * rep_ratio[12.0] - rep_ratio[6.0]
assert abs(size_limit - 1) < 0.02 and abs(rep_limit - 1) < 0.02


# ---------- test: Gaussian repulsion by direct integration over both carriers ----------
def gauss_nodes(upper, count):
    x, w = legendre.leggauss(count)
    return upper * (x + 1) / 2, upper * w / 2


r1, w1 = gauss_nodes(6.0, 50)
s1, ws = gauss_nodes(12.0, 80)
angles = np.arange(96) * 2 * pi / 96
R, S, A = np.meshgrid(r1, s1, angles, indexing="ij")
second = np.exp(-(R**2 + S**2 + 2 * R * S * np.cos(A))) / pi
inner = second.sum(axis=2) * 2 * pi / 96
direct_U = np.sum(w1 * 2 * pi * r1 * np.exp(-r1**2) / pi * (inner @ ws))
assert abs(direct_U / np.sqrt(pi / 2) - 1) < 1e-6

# ---------- test: hopping between Gaussian orbitals by quadrature ----------
lam = 3.0
ell2 = 1 / (4 * pi * lam)
step = 0.01
X, Y = np.meshgrid(np.arange(-2, 3, step), np.arange(-2, 2, step), indexing="ij")
left = np.exp(-(X**2 + Y**2) / (2 * ell2)) / np.sqrt(pi * ell2)
right = np.exp(-((X - 1)**2 + Y**2) / (2 * ell2)) / np.sqrt(pi * ell2)
VXY = V(X, Y)
h_lr = np.sum(left * right * ((X * (X - 1) + Y**2) / ell2**2 / (2 * lam**2) + VXY))
h_ll = np.sum(left**2 * ((X**2 + Y**2) / ell2**2 / (2 * lam**2) + VXY))
overlap = np.sum(left * right) * step**2
gauss_t = overlap * h_ll * step**2 - h_lr * step**2
assert abs(gauss_t / hopping_gaussian(lam) - 1) < 1e-6


# ---------- two carriers of opposite spin in one harmonic well ----------
def relative_energy(kappa, upper=12.0, size=40):
    """Lowest level of -laplacian + r^2/4 + kappa/r in the plane (hbar omega)."""
    r, w = gauss_nodes(upper, 200)
    z = 2 * r / upper - 1
    f = legendre.legvander(z, size - 1).T
    df = legendre.legval(z, legendre.legder(np.eye(size))) * 2 / upper
    ham = (df * (w * r)) @ df.T + (f * (w * (r**3 / 4 + kappa))) @ f.T
    norm = (f * (w * r)) @ f.T
    return eigh(ham, norm, eigvals_only=True)[0]


assert abs(relative_energy(0.0) - 1) < 1e-6
assert abs(relative_energy(1.0) - 2) < 1e-6      # closed-form case (1+r)exp(-r^2/4)
weak = (relative_energy(1e-3) - 1) / 1e-3
assert abs(weak / np.sqrt(pi / 2) - 1) < 2e-3    # second order in kappa remains
big = [1e2, 8e2]
cost = [relative_energy(k, 40.0, 90) - 1 for k in big]
strong_power = np.log(cost[1] / cost[0]) / np.log(big[1] / big[0])
assert abs(strong_power - 2 / 3) < 0.01          # gives a^(-2/3) after times 1/a

# ---------- worked example in nm and meV ----------
hb2_me = const.hbar**2 / const.m_e / const.e * 1e21       # meV nm^2
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e12     # meV nm
mass, V0, eps, a_main = 0.4, 10.0, 5.0, 12.0
gate, layer_length, temperature = 20.0, 1.0, 4.0
lattice, optical_gap = 0.33, 1600.0


def scales(a):
    lam = a * np.sqrt(mass * V0 / hb2_me)
    ell = a / np.sqrt(4 * pi * lam)
    spacing = 4 * pi * V0 / lam
    U = np.sqrt(pi / 2) * coulomb / (eps * ell)
    kappa = coulomb / (eps * ell * spacing)
    relaxed = spacing * (relative_energy(kappa) - 1)
    return lam, ell, spacing, U, kappa, relaxed


print(f"hopping constant C: {C_HOP:.3f}; nu: {NU:.4f}")
print(f"C from numerical tail equations: {C_numeric:.3f}")
for s, ratio in zip(lams, ratios):
    print(f"lam={s:.1f}: t(bands)/t(formula) = {ratio:.4f}")
print(f"that ratio extrapolated to infinite lam: {limit_ratio:.4f}")
print(f"quartic shift times lam^2/V0, extrapolated: {shift_limit:.3f}")
print(f"  formula -pi^2/3: {-pi**2 / 3:.3f}")
print(f"Wannier/formula, infinite lam: size {size_limit:.4f}, U {rep_limit:.4f}")
print(f"two-carrier cost, power of kappa at large kappa: {strong_power:.3f}")
print(f"inputs: m={mass} m_e, V0={V0} meV, eps={eps}, a={a_main} nm")
print(f"twist for equal lattices of {lattice} nm: "
      f"{np.degrees(2 * np.arcsin(lattice / (2 * a_main))):.2f} deg")
print(f"hbar^2/m_e: {hb2_me:.2f} meV nm^2; e^2/(4 pi eps0): {coulomb:.1f} meV nm")
print(f"saddle height: {saddle_height * V0:.1f} meV; maximum: {max_height * V0:.1f} meV")
print("table: lengths in nm, energies in meV")
print("a | lam | ell | hbar omega | U bare | U relaxed")
periods = (10.0, 12.0, 16.0, 20.0)
data = {a: scales(a) for a in periods}
for a in periods:
    lam, ell, spacing, U, kappa, relaxed = data[a]
    print(f"{a:.0f} | {lam:.3f} | {ell:.3f} | {spacing:.2f} | {U:.1f} | {relaxed:.1f}")
print("a | t formula | t bands | t Gaussian (meV)")
bands = {a: band_mesh(data[a][0]) for a in periods}
for a in periods:
    lam = data[a][0]
    print(f"{a:.0f} | {V0 * hopping_formula(lam):.3e} | {V0 * bands[a][1]:.3e}"
          f" | {V0 * hopping_gaussian(lam):.3e}")
relaxed_power = np.log(data[20.0][5] / data[10.0][5]) / np.log(2)
assert -2 / 3 < relaxed_power < -1 / 2
print(f"power of a in relaxed U, 10 to 20 nm: {relaxed_power:.3f}")

lam, ell, spacing, U, kappa, relaxed = data[a_main]
energy, t1, t2, vectors = bands[a_main]
size, rep = wannier_size_and_repulsion(vectors)
print(f"at a={a_main:.0f} nm: local slope dln t/dln a = {-0.5 - 8 * lam / pi:.2f}")
print(f"kappa: {kappa:.3f}; U bare/hbar omega: {U / spacing:.2f}")
print(f"U bare/t bands: {U / (V0 * t1):.0f}; U relaxed/t bands: {relaxed / (V0 * t1):.0f}")
print(f"quartic level shift: {-pi**2 * V0 / (3 * lam**2):.2f} meV")
print(f"Wannier size: {size * a_main:.3f} nm; Wannier U: {rep * coulomb / (eps * a_main):.1f} meV")
width = V0 * np.ptp(energy[:, :, 0])
gap = V0 * (energy[:, :, 1].min() - energy[:, :, 0].max())
print(f"lowest band width: {width:.3f} meV; gap to next band: {gap:.2f} meV")
print(f"second-neighbour hopping/first: {t2 / t1:.4f}")

gated = coulomb / eps * quad(lambda q: np.tanh(q * gate) * np.exp(-q**2 * ell**2 / 2),
                             0, 12 / ell, limit=200)[0]
rr, wr = gauss_nodes(9 * ell, 120)
image_sum = np.sqrt(pi / 2) / ell
for n in range(1, 401):
    term = np.sum(wr * rr / ell**2 * np.exp(-rr**2 / (2 * ell**2))
                  / np.sqrt(rr**2 + (2 * n * gate)**2))
    image_sum += 2 * (-1)**n * term * (0.5 if n == 400 else 1.0)
assert abs(gated / (coulomb / eps * image_sum) - 1) < 1e-4
layered = coulomb / eps * quad(lambda q: np.exp(-q**2 * ell**2 / 2) / (1 + q * layer_length),
                               0, 12 / ell, limit=200)[0]
print(f"U bare with two gates at {gate:.0f} nm: {gated:.1f} meV")
print(f"U bare with layer screening length {layer_length:.0f} nm: {layered:.1f} meV")
print(f"neighbour repulsion e^2/(4 pi eps0 eps a): {coulomb / (eps * a_main):.1f} meV")
t_phase = band_mesh(lam, phase=pi / 6)[1]
print(f"t(potential phase 30 deg)/t(phase 0): {t_phase / t1:.3f}")
t_deeper = 1.1 * band_mesh(lam * np.sqrt(1.1))[1]
print(f"t(V0 raised by 10 percent)/t: {t_deeper / t1:.3f}")
kT = const.k * temperature / const.e * 1e3
print(f"kT at {temperature:.0f} K: {kT:.3f} meV")
print(f"harmonic-well kinetic energy/semiconductor gap of {optical_gap:.0f} meV: "
      f"{spacing / 2 / optical_gap:.4f}")
print("checks complete")
```

Output:

```
hopping constant C: 23.259; nu: 0.4574
C from numerical tail equations: 23.259
lam=4.0: t(bands)/t(formula) = 0.9100
lam=5.0: t(bands)/t(formula) = 0.9285
lam=6.5: t(bands)/t(formula) = 0.9450
lam=8.0: t(bands)/t(formula) = 0.9554
that ratio extrapolated to infinite lam: 1.0041
quartic shift times lam^2/V0, extrapolated: -3.287
  formula -pi^2/3: -3.290
Wannier/formula, infinite lam: size 0.9958, U 1.0022
two-carrier cost, power of kappa at large kappa: 0.669
inputs: m=0.4 m_e, V0=10.0 meV, eps=5.0, a=12.0 nm
twist for equal lattices of 0.33 nm: 1.58 deg
hbar^2/m_e: 76.20 meV nm^2; e^2/(4 pi eps0): 1440.0 meV nm
saddle height: 80.0 meV; maximum: 90.0 meV
table: lengths in nm, energies in meV
a | lam | ell | hbar omega | U bare | U relaxed
10 | 2.291 | 1.864 | 54.85 | 193.7 | 121.5
12 | 2.749 | 2.042 | 45.71 | 176.8 | 108.1
16 | 3.666 | 2.357 | 34.28 | 153.1 | 89.9
20 | 4.582 | 2.636 | 27.42 | 136.9 | 77.9
a | t formula | t bands | t Gaussian (meV)
10 | 4.495e-01 | 3.603e-01 | 1.098e-01
12 | 1.278e-01 | 1.095e-01 | 2.531e-02
16 | 1.072e-02 | 9.672e-03 | 1.368e-03
20 | 9.298e-04 | 8.573e-04 | 7.486e-05
power of a in relaxed U, 10 to 20 nm: -0.642
at a=12 nm: local slope dln t/dln a = -7.50
kappa: 3.086; U bare/hbar omega: 3.87
U bare/t bands: 1614; U relaxed/t bands: 987
quartic level shift: -4.35 meV
Wannier size: 2.358 nm; Wannier U: 156.7 meV
lowest band width: 0.977 meV; gap to next band: 29.88 meV
second-neighbour hopping/first: -0.0150
U bare with two gates at 20 nm: 166.9 meV
U bare with layer screening length 1 nm: 132.3 meV
neighbour repulsion e^2/(4 pi eps0 eps a): 24.0 meV
t(potential phase 30 deg)/t(phase 0): 1.696
t(V0 raised by 10 percent)/t: 0.772
kT at 4 K: 0.345 meV
harmonic-well kinetic energy/semiconductor gap of 1600 meV: 0.0143
checks complete
```
